# Effective permittivity of a lined dielectric gap between two metal sidewalls

## Problem

Two neighbouring metal lines face each other across a gap. Each facing sidewall carries a liner 2 nm thick with relative permittivity $k_\ell=5$. The 16 nm between the liners is filled with a core dielectric of relative permittivity $k_c=2.5$. The distance from metal to metal is therefore $L=2+16+2=20$ nm.

Treat the sidewalls as flat, parallel and so large that edge fields may be ignored. The dielectrics are linear, isotropic and uniform within each layer, and they contain no free charge. The effective permittivity $k_{\text{eff}}$ is the relative permittivity of the single uniform dielectric that, filling the same 20 nm gap, gives the same capacitance per facing area.

(a) Show that $k_{\text{eff}}=2.78$.

(b) A voltage of 0.7 V is applied between the lines. Find the field and the voltage drop in each layer, the capacitance per area, and the capacitance per length of line for sidewalls 40 nm high.

(c) For which arrangement of the same materials would the thickness-weighted mean of the permittivities be correct? Show that this mean is never smaller than the series value.

(d) How far can the liner raise $k_{\text{eff}}$ if its permittivity is increased without limit? What happens if the liner is thin?

(e) Real lines have a finite height. What does $k_{\text{eff}}$ describe then, and what does it leave out?

Lengths are given in nanometres and potentials in volts, which suit this problem better than atomic units.

## Solution

### (a) The series value

Let $x$ run across the gap, with the left metal face at $x=0$ and potential $V$, and the right face at $x=L$ and potential zero. Because the faces and layers are unbounded and uniform in the other two directions, the potential depends on $x$ alone. The field then points along $x$, from the higher potential to the lower.

Without free charge in the dielectric, Gauss's law for the displacement $D$ reads

$$\frac{dD}{dx}=0 .$$

This also holds across an interface. A flat closed box enclosing a piece of the interface contains no free charge, so as much displacement flux leaves it on one side as enters on the other. Hence $D$ has the same value in all three layers.

To relate $D$ to the charge on the metal, place one face of such a box inside the left metal, where the static field vanishes, and the other in the liner. The flux out of the box, per area, is $D$, and the enclosed free charge per area is $\sigma$. Thus $\sigma=D$ on the left face. On the right face the direction out of the metal is $-x$, so the charge per area there is $-D$. The two faces carry opposite charges, as they must.

In layer $i$, with thickness $t_i$ and relative permittivity $k_i$, the material relation $D=\varepsilon_0k_iE_i$ gives

$$E_i=\frac{D}{\varepsilon_0k_i}. \tag{1}$$

The field is uniform within the layer because both $D$ and $k_i$ are. The potential falls along the field, $E=-d\phi/dx$, so the drop across the layer is $E_it_i$. The drops add up to the applied voltage:

$$V=\sum_iE_it_i=\frac{D}{\varepsilon_0}\sum_i\frac{t_i}{k_i}. \tag{2}$$

The capacitance per area is the charge per area on the positive face divided by the voltage:

$$\frac{C}{A}=\frac{D}{V}=\frac{\varepsilon_0}{\sum_it_i/k_i}. \tag{3}$$

Its inverse is $\sum_it_i/(\varepsilon_0k_i)$, the sum of the inverse capacitances per area of the separate layers. This is the rule for capacitors in series. The interfaces need no metal sheets for it to hold: each interface is already a surface of constant potential.

A single uniform dielectric in the same gap has $C/A=\varepsilon_0k_{\text{eff}}/L$. Setting this equal to (3) and multiplying by $L/\varepsilon_0$ gives

$$k_{\text{eff}}=\frac{L}{\sum_it_i/k_i}. \tag{4}$$

For the stated gap,

$$\sum_i\frac{t_i}{k_i}=\frac{2}{5}+\frac{16}{2.5}+\frac{2}{5}=0.4+6.4+0.4=7.2\ \text{nm},$$

and therefore

$$k_{\text{eff}}=\frac{20}{7.2}=\frac{25}{9}=2.78 .$$

The length 7.2 nm has a direct meaning: by (3), an empty gap of that width would have the same capacitance per area as the filled gap of 20 nm. The core accounts for 6.4 nm of it and the two liners together for 0.8 nm.

The sum in (4) does not depend on the order of its terms, so moving both liners to the middle of the gap would leave $k_{\text{eff}}$ unchanged. A numerical solution of $\nabla\cdot(k\nabla\phi)=0$ on a grid, with the capacitance taken from the charge on the metal, tests these statements without using (4). It gives 2.7778 for both orders. For an unequal stack of four layers, with thicknesses 3, 7, 4 and 6 nm and permittivities 4.2, 1.9, 7.0 and 3.1, the grid solution and (4) both give 2.8963.

### (b) Fields, voltages and capacitance

From (2) and (4), $D/\varepsilon_0=k_{\text{eff}}V/L$. At 0.7 V,

$$\frac{D}{\varepsilon_0}=\frac{2.7778\times0.7}{20}=0.0972\ \text{V/nm}.$$

Equation (1) then gives the fields:

$$E_\ell=\frac{0.0972}{5}=0.0194\ \text{V/nm},\qquad
E_c=\frac{0.0972}{2.5}=0.0389\ \text{V/nm}.$$

The drop across one liner is $0.01944\times2=0.0389$ V, and the drop across the core is $0.03889\times16=0.6222$ V. Their sum, $2\times0.0389+0.6222$, is 0.7 V to the digits kept.

The field is half as strong in the liner as in the core, although $D$ is the same. The difference comes from bound charge at the interface. The polarization in a layer is

$$P_i=D-\varepsilon_0E_i=D\left(1-\frac1{k_i}\right).$$

At an interface, the bound charge per area is the polarization arriving from the left minus the polarization leaving to the right. At the first interface, from liner to core, this is

$$P_\ell-P_c=D\left(\frac1{k_c}-\frac1{k_\ell}\right)=D(0.4-0.2)=0.2\,D .$$

It is positive and strengthens the field on its right, in the core. At the second interface the roles are exchanged and the bound charge is $-0.2\,D$, which brings the field back to its liner value.

The liners occupy 20% of the thickness but take a smaller share of the voltage:

$$\frac{2t_\ell/k_\ell}{\sum_it_i/k_i}=\frac{0.8}{7.2}=11.1\%.$$

The stored energy divides in the same way. The energy per area in layer $i$ is $\tfrac12DE_it_i$, which is $\tfrac12D$ times the voltage drop across that layer, and $\tfrac12D$ is common to all layers.

The same figure, 11.1%, is the rise of $k_{\text{eff}}$ above the core value, $2.7778/2.5-1$. This equality is special to the chosen permittivities. A gap filled with core material alone has $L/k_c$ in place of $\sum_it_i/k_i$, so the relative rise is

$$\frac{k_{\text{eff}}}{k_c}-1=\frac{L/k_c-\sum_it_i/k_i}{\sum_it_i/k_i}
=\frac{2t_\ell(1/k_c-1/k_\ell)}{\sum_it_i/k_i}.$$

It equals the voltage share of the liners when $1/k_c-1/k_\ell=1/k_\ell$, that is, when $k_\ell=2k_c$, as here.

The capacitance per area is

$$\frac CA=\frac{\varepsilon_0k_{\text{eff}}}{L}
=\frac{8.854\times10^{-12}\times2.7778}{20\times10^{-9}}
=1.23\times10^{-3}\ \text{F/m}^2,$$

or 1.23 fF/µm². Multiplication by the sidewall height of 40 nm gives the capacitance per length of line:

$$1.2297\times10^{-3}\times40\times10^{-9}=4.92\times10^{-11}\ \text{F/m},$$

or 49.2 aF/µm. This counts the facing sidewalls alone and assumes that the field between them is uniform along their height.

### (c) When the weighted mean applies

Turn the layers so that each runs from one metal face to the other. Every layer now has the full length $L$ along the field and covers a part $a_i$ of the facing height. A potential that falls linearly from $V$ to zero satisfies all the conditions. It has the right values on the metal. Its field $V/L$ lies along the interfaces and is the same on both sides, as the tangential field must be. No displacement crosses an interface, so the normal displacement is continuous too.

The layers share the voltage, while their displacements differ: $D_i=\varepsilon_0k_iV/L$. The total charge per length of line is $\sum_ia_iD_i$. For a uniform dielectric it would be $\varepsilon_0k_{\parallel}(V/L)\sum_ia_i$. Equating the two gives

$$k_{\parallel}=\frac{\sum_ia_ik_i}{\sum_ia_i}. \tag{5}$$

With the original proportions, 4 parts of liner to 16 of core,

$$k_{\parallel}=\frac{4\times5+16\times2.5}{20}=\frac{20+40}{20}=3.0 .$$

The grid solution for this arrangement also gives 3.0. Using the mean for the original gap would assign the same field to all layers, and $D$ would then jump at interfaces that carry no free charge.

To compare the two rules for any two materials, let $f$ be the fraction of the space taken by the liner material. Then $k_{\parallel}=fk_\ell+(1-f)k_c$, while (4) reads $1/k_{\text{eff}}=f/k_\ell+(1-f)/k_c$. Their product is

$$\frac{k_{\parallel}}{k_{\text{eff}}}
=f^2+(1-f)^2+f(1-f)\left(\frac{k_\ell}{k_c}+\frac{k_c}{k_\ell}\right).$$

Because $f+(1-f)=1$, squaring gives $f^2+(1-f)^2=1-2f(1-f)$. Hence

$$\frac{k_{\parallel}}{k_{\text{eff}}}
=1+f(1-f)\left(\frac{k_\ell}{k_c}+\frac{k_c}{k_\ell}-2\right)
=1+f(1-f)\frac{(k_\ell-k_c)^2}{k_\ell k_c}. \tag{6}$$

The last term cannot be negative for positive permittivities, so the mean is never below the series value. The two agree if the permittivities are equal or if one material is absent. Here $f=0.2$, and the ratio is $1+0.2\times0.8\times6.25/12.5=1.08$. The mean exceeds the correct series value by 8% of the latter.

### (d) Strong liners and thin liners

For two liners of thickness $t_\ell$ and a core of thickness $t_c$, (4) becomes

$$k_{\text{eff}}=\frac{L}{2t_\ell/k_\ell+t_c/k_c}.$$

As $k_\ell$ grows without limit, the first term in the denominator vanishes:

$$k_{\text{eff}}\to k_c\frac{L}{t_c}=2.5\times\frac{20}{16}=3.125 .$$

The field in the liner, and with it the voltage drop there, tends to zero. Each liner then sits at the potential of its metal face, and the capacitance becomes that of a 16 nm gap filled with core material. The grid solution with a liner permittivity of $10^6$ gives 3.125 to the printed digits. At these thicknesses the liner can raise the effective permittivity by at most a quarter of the core value.

For a thin liner in a gap of fixed width, use the liner fraction $f=2t_\ell/L$ again. From (4),

$$\frac1{k_{\text{eff}}}=\frac{1-f}{k_c}+\frac f{k_\ell}
=\frac1{k_c}\left[1-f\left(1-\frac{k_c}{k_\ell}\right)\right].$$

Write $b=f(1-k_c/k_\ell)$. Then $k_{\text{eff}}=k_c/(1-b)$, and to first order in $b$

$$k_{\text{eff}}\approx k_c(1+b).$$

In the present gap $b=0.2\times(1-0.5)=0.1$. The first-order value is $2.5\times1.1=2.75$, compared with $2.5/0.9=2.78$ from the full formula. The ratio of the approximate to the full value is $(1+b)(1-b)=1-b^2$, so the approximation is low by 1% of the full value.

It matters what is held fixed when a liner is added. In a fixed 20 nm gap, the liners replace core material and reduce $\sum_it_i/k_i$ from $20/2.5=8$ nm to 7.2 nm, so the capacitance rises. If instead the core stays 16 nm thick and the metal faces move apart to make room for the liners, the sum grows from 6.4 nm to 7.2 nm and the capacitance falls. In this second comparison $k_{\text{eff}}$ still rises, from 2.5 to 2.78, but the gap widens from 16 to 20 nm, which outweighs the rise. The effective permittivity fixes the capacitance per area only together with the gap to which it refers.

### (e) Lines of finite height

Near the upper and lower ends of the sidewalls the field bends, and the one-dimensional argument fails. To estimate how far this disturbance reaches into the gap, take a uniform dielectric and potentials $\pm V/2$ on the two faces. Let $y$ be the depth below the upper end. The difference between the true potential and the linear one obeys Laplace's equation and vanishes on both metal faces. The part that decays into the gap is therefore a sum of terms

$$\sin\left(\frac{n\pi x}{L}\right)e^{-n\pi y/L},\qquad n=1,2,3,\dots$$

If the two lines are mirror images with opposite potentials, this difference must change sign under $x\to L-x$. Since $\sin[n\pi(L-x)/L]=-(-1)^n\sin(n\pi x/L)$, the condition selects even $n$. The slowest decay is then $e^{-2\pi y/L}$. At mid-height of a 40 nm sidewall, $y=20$ nm $=L$, and the factor is $e^{-2\pi}\approx0.002$. The layers modify the decay, so for the lined gap this is an estimate.

A two-dimensional grid solution shows the size of both effects in a definite model. Two lines, each 20 nm wide and 40 nm high, stand 20 nm apart, with liners on the facing sidewalls only. The surroundings have permittivity 2.5 and end at walls 60 nm from the lines, through which no displacement passes. In the middle of the gap, at mid-height, the local value of $DL/(\varepsilon_0V)$ is 2.776, within 0.1% of the series value. The series result thus describes the middle of this gap well.

The total capacitance is another matter. Divided by $\varepsilon_0$ and by the length of the line, the facing-area estimate is

$$k_{\text{eff}}\frac{h}{L}=2.7778\times\frac{40}{20}=5.56,$$

where $h$ is the sidewall height. The grid solution gives 9.72, which is 1.75 times as much. Halving the grid spacing from 1 nm to 0.5 nm changes the total only from 9.73 to 9.72, so the excess is not an effect of the grid. It comes from charge on the tops, bottoms and outer sides of the lines and from the stronger field near the corners, none of which the facing-area estimate contains. The factor 1.75 belongs to this cross-section and this box; it is not a general correction.

An effective permittivity deduced from the total capacitance by dividing by $\varepsilon_0h/L$ would therefore mix material and geometry. In this model it would be $9.72/2=4.86$, well above 3.125, the limit that part (d) sets for the flat gap however large the liner permittivity. The value 2.78 is a property of the layered gap under a field normal to its layers.

The result also requires that no free charge collects at the interfaces. If the dielectrics leak and a constant voltage is held until the current is steady, it is the current density $J=s_iE_i$, with $s_i$ the conductivity of layer $i$, that is the same in all layers. The fields then stand in the inverse ratio of the conductivities, and $D=\varepsilon_0k_iE_i$ is in general different on the two sides of an interface. Any such difference is free charge stored there, and (2) then no longer gives the division of the voltage. The exception is a stack in which $k_i/s_i$ is the same for all layers: $D$ then stays continuous and (2) still holds.

The results of the grid solutions and the main values from the formulas are listed in the numerical output below.

## Computed results

```
INPUTS
liner thickness, each: 2 nm
core thickness: 16 nm
total gap: 20 nm
liner k: 5.0 (dimensionless)
core k: 2.5 (dimensionless)
voltage: 0.7 V
sidewall height: 40 nm
SERIES RESULT
t/k of one liner: 0.40 nm
t/k of both liners: 0.80 nm
t/k of core: 6.40 nm
sum of t/k: 7.20 nm
k_eff, formula: 2.7778 (dimensionless)
k_eff, grid solution: 2.7778 (dimensionless)
rise above core k: 11.1 percent
FIELDS AND VOLTAGES
D/epsilon_0: 0.09722 V/nm
field in liner: 0.01944 V/nm
field in core: 0.03889 V/nm
drop in one liner: 0.0389 V
drop in core: 0.6222 V
share of voltage in both liners: 11.1 percent
share of thickness in both liners: 20.0 percent
CAPACITANCE
epsilon_0: 8.85419e-12 F/m
capacitance per area: 1.2297e-03 F/m^2
facing capacitance per length: 49.19 aF/um
COMPARISONS
k_eff, reordered stack, grid: 2.7778 (dimensionless)
four-layer test, formula: 2.8963 (dimensionless)
four-layer test, grid: 2.8963 (dimensionless)
thickness-weighted mean k: 3.0000 (dimensionless)
layers metal to metal, grid: 3.0000 (dimensionless)
limit for very high liner k: 3.1250 (dimensionless)
liner k = 1e6, grid: 3.1250 (dimensionless)
LINES OF FINITE HEIGHT, MODEL BOX
local k_eff at mid-height: 2.776 (dimensionless)
facing C/(length epsilon_0): 5.556 (dimensionless)
total C/(length epsilon_0), 1 nm grid: 9.73 (dimensionless)
total C/(length epsilon_0), 0.5 nm grid: 9.72 (dimensionless)
total over facing capacitance: 1.75 (dimensionless)
```
